# Equilibrium misfit dislocations in a linearly graded epitaxial film

A film of thickness $h$ grows on a thick, flat substrate. Its composition changes steadily with the height $z$ above the interface, so that its misfit to the substrate is $f(z)=gz$ with constant $g>0$. Misfit dislocations, called lines below, can relieve the strain. They form two equivalent orthogonal arrays parallel to the interface. The problem asks where the lines lie when the energy is a minimum.

Each line has an in-plane misfit component $b>0$ perpendicular to itself. The other Burgers components are taken to average to zero over the lines. A line costs an energy $\lambda$ per length, which until part (f) depends neither on its height nor on the density of lines. Elasticity is linear with uniform moduli, and bending is neglected. The strain $\varepsilon$ is counted positive when it has the sign of the misfit; for a film with the larger lattice, positive $\varepsilon$ is compression. No constant of nature enters the algebra of parts (a) to (g), which therefore reads the same in atomic units.

## (a) The energy

**Let $n(z)$ be the number of lines of one array per unit area of a cross-section perpendicular to them. Find the strain and the energy per film area. Show that the two arrays are equally dense at the minimum.**

A layer of thickness $dz'$ holds $n(z')\,dz'$ lines per unit width. Each shifts the material above it by $b$ relative to the material below, so the layer lowers the mean strain everywhere above it by $b\,n\,dz'$. Material below stays bound to the substrate, and its mean strain is unchanged. Hence

$$\varepsilon(z)=gz-b\int_0^z n(z')\,dz'. \qquad (1)$$

For strains $\varepsilon_x,\varepsilon_y$ along the two equivalent in-plane directions, the elastic energy density under a free surface is

$$u=\tfrac12 C_1(\varepsilon_x^2+\varepsilon_y^2)+C_2\varepsilon_x\varepsilon_y .$$

With $\varepsilon_x=\varepsilon_y=\varepsilon$ this becomes $u=(C_1+C_2)\varepsilon^2=M\varepsilon^2$. Here $M=C_1+C_2$ is the biaxial modulus, since the stress $\partial u/\partial\varepsilon_x$ is then $M\varepsilon$.

The strain around individual lines also varies sideways. That part averages to zero in each plane, so it has no cross term with the mean strain, and its energy is counted in $\lambda$. The line length per film area in a layer is $n\,dz$ for each array. For equal arrays,

$$F=M\int_0^h\varepsilon^2\,dz+2\lambda\int_0^h n\,dz . \qquad (2)$$

To justify the equality, let the densities $n_x$ and $n_y$ vary independently. A stable crystal has $C_1>|C_2|$, so $u$ is a strictly convex function of the two strains. By (1) the strains depend linearly on the densities, and different densities give different strains. The line cost is linear. The total energy is therefore strictly convex and has at most one minimum. Exchanging the arrays leaves the energy unchanged, so it must map this minimum onto itself, which means $n_x=n_y$.

## (b) The condition for a minimum

**Find conditions on $\varepsilon$ that are necessary and sufficient for a minimum under $n\ge0$. When would lines of the opposite sign be useful?**

Change $n$ by $\delta n$. From (1), $\delta\varepsilon(z)=-b\int_0^z\delta n(z')\,dz'$. Inserting this in (2) gives

$$\Delta F=2M\int_0^h\varepsilon\,\delta\varepsilon\,dz+M\int_0^h(\delta\varepsilon)^2dz+2\lambda\int_0^h\delta n\,dz .$$

In the first term the region of integration is $0<z'<z<h$. Doing the $z$ integral first turns the term into $-2Mb\int_0^h\delta n(z')\left[\int_{z'}^h\varepsilon\,dz\right]dz'$. With the definition

$$G(z)=Mb\int_z^h\varepsilon(z')\,dz' \qquad (3)$$

the change of energy is, without approximation within this model,

$$\Delta F=2\int_0^h\delta n\,(\lambda-G)\,dz+M\int_0^h(\delta\varepsilon)^2dz. \qquad (4)$$

$G(z)$ is the elastic energy released per length by a first line placed at $z$. If $G>\lambda$ somewhere, a few lines added there lower $F$. If $G<\lambda$ where lines are present, removing a few lowers $F$. A minimum therefore needs

$$G\le\lambda\ \text{everywhere},\qquad G=\lambda\ \text{where } n>0. \qquad (5)$$

These conditions are also sufficient. Where $n>0$, the first integrand in (4) vanishes. Where $n=0$, an allowed change has $\delta n\ge0$, and the integrand is not negative. The second integral is positive for any real change, so $\Delta F>0$.

A line of opposite sign releases $-G$ and also costs $\lambda$. It could lower the energy if $G<-\lambda$ somewhere.

## (c) The distribution of lines

**Solve (5) for every film thickness.**

Consider a stretch of the film filled with lines. There $G$ has the constant value $\lambda$, so its derivative $-Mb\varepsilon$ vanishes and $\varepsilon=0$. Differentiating (1) then gives $0=g-bn$, or

$$n=\frac gb .$$

The filled part cannot reach the surface, because $G(h)=0<\lambda$. Let it extend from the interface to $z=h-w$. No lines lie above, so the strain there grows from zero with slope $g$:

$$\varepsilon=g\,(z-h+w),\qquad h-w<z<h .$$

At the lower edge of this zone $G$ must equal $\lambda$:

$$\lambda=Mb\int_{h-w}^{h}g(z-h+w)\,dz=\tfrac12Mbg\,w^2,$$

$$\boxed{\,w=\sqrt{\frac{2\lambda}{Mbg}}\,} \qquad (6)$$

The inequality remains to be verified inside the zone. With the depth $\zeta=h-z$ the strain is $g(w-\zeta)$, and

$$G=Mbg\left(w\zeta-\tfrac12\zeta^2\right)=\lambda\left[1-\left(1-\frac{\zeta}{w}\right)^2\right].$$

This rises from $0$ at the surface to $\lambda$ at $\zeta=w$ and keeps that value below. Condition (5) holds, and because $G\ge0$, lines of opposite sign are of no use. By the convexity found in (a), this is the one minimum.

The construction needs $h>w$. For $h\le w$, try $n=0$. Then $\varepsilon=gz$ and $G=\tfrac12Mbg(h^2-z^2)\le\tfrac12Mbgh^2\le\lambda$, so the film without lines is the minimum. The length $w$ is thus both the critical thickness of the graded film and the width of the line-free zone in any thicker one.

The total thickness drops out because the filled part has no mean strain. A line at the edge of the zone gains energy from the strained material above it, and that material looks the same however much relaxed film lies below. When the film thickens by $dh$, the equilibrium distribution gains lines in a layer $dh$ at the moving edge, and the density deeper down stays as it was.

## (d) Strain, force and energy

**Find the surface strain, the residual force and the minimum energy for $h>w$. How do they depend on the gradient and the thickness?**

At $z=h$ the strain is

$$\varepsilon_s=gw=\sqrt{\frac{2\lambda g}{Mb}} .$$

With $\lambda$, $M$ and $b$ fixed, a gradient four times smaller doubles $w$ and halves $\varepsilon_s$.

The force per width that the film exerts along each in-plane direction is $M\int_0^h\varepsilon\,dz=G(0)/b=\lambda/b$. It depends on neither $g$ nor $h$: a slower grading gives a wider zone with less strain, and the product is unchanged.

The elastic part of the energy is $M\int_0^w g^2(w-\zeta)^2d\zeta=\tfrac13Mg^2w^3$. The lines cost $2\lambda(g/b)(h-w)$, which by $\lambda=\tfrac12Mbgw^2$ equals $Mg^2w^2(h-w)$. The sum is

$$F_{\min}=Mg^2w^2\left(h-\tfrac23w\right). \qquad (7)$$

At $h=w$ this equals $\tfrac13Mg^2h^3$, the energy of the film without lines. Beyond that thickness $F_{\min}$ grows linearly with $h$, while the energy without lines grows as $h^3$.

## (e) Numbers for a graded buffer

**Evaluate the results for $M=1.1$ eV/Å$^3$, $b=2.0$ Å, $\lambda=4.0$ eV/Å, $g=5.0\times10^{-6}$ per nm and $h=2000$ nm.**

First, $2\lambda/(Mb)=8.0/2.2=3.64$ Å, or 0.364 nm. Dividing by $g$ gives $w^2=7.27\times10^4$ nm$^2$, hence

$$w=270\ \text{nm}=2.70\times10^3\ \text{Å}.$$

The density is $g/b=2.5\times10^{-5}$ nm$^{-2}$, or $2.5\times10^{9}$ cm$^{-2}$, for each array. This counts lines cut by a vertical cross-section and must not be confused with the density of threading dislocations that reach the surface. The misfit at the top is $gh=0.010$, of which $gw=1.35\times10^{-3}$ remains as strain. The residual force is $\lambda/b=2.0$ eV/Å$^2$. Equation (7) gives 0.0364 eV/Å$^2$, against 0.733 eV/Å$^2$ without lines, a factor of 20.

The energy (2) can also be minimised numerically with no assumed profile. The film is cut into cells of 10 nm, the line content of each cell is an unknown that may not be negative, and the quadratic energy is minimised by non-negative least squares. The width, found from the misfit left unrelieved at the surface divided by $g$, is 269.7 nm for each of the thicknesses 1000, 2000 and 3000 nm. With a gradient four times larger and $h=2000$ nm it is 134.9 nm, half as much.

## (f) A line energy that depends on depth

**The strain field of an isolated line is cut off by the free surface, so its energy grows slowly with depth. Take $\lambda(\zeta)=\lambda_0+A\ln(\zeta/w)$, where $w$ is (6) evaluated with $\lambda_0$. Is the density still uniform, and what is the new width $w_1$?**

The line cost is still linear in $n$, so (5) holds with $\lambda(\zeta)$ in place of $\lambda$. As a function of depth, $G=Mb\int_0^\zeta\varepsilon\,d\zeta'$. Where lines are present $G=\lambda(\zeta)$, and differentiation gives $Mb\,\varepsilon=A/\zeta$:

$$\varepsilon=\frac{A}{Mb\,\zeta}.$$

A small strain survives among the lines, because a line costs less energy when it lies closer to the surface. Neighbouring lines also cut off the field, at a distance comparable to their spacing. At depths of about one spacing or more the logarithm therefore overstates the growth of the line energy and the strain that survives. With the numbers of (e) the mean spacing is 200 nm, as (g) shows, and the edge of the zone lies deeper than that. The shift found below thus illustrates the method and is not a correction to (e). From (1), $bn=g-d\varepsilon/dz=g+d\varepsilon/d\zeta$, so

$$n=\frac gb-\frac{A}{Mb^2\zeta^2}. \qquad (8)$$

The density is no longer uniform; it approaches $g/b$ with depth. At the base (8) fails in a thin layer, where the misfit $gz$ is smaller than the strain the formula asks for, and no lines lie there. Its thickness is about $A/(Mbgh)$, which is the fraction $(A/2\lambda_0)(w/h)$ of $w$.

At the edge $\zeta=w_1$, $G$ meets $\lambda(\zeta)$ and lies below it at smaller depth, so $G'\ge\lambda'$ just above the edge. The strain there is thus at least $A/(Mbw_1)$. It cannot be larger, since a sheet of lines at the edge could only lower the strain on crossing it upward. The strain is therefore continuous, and in the free zone $\varepsilon=A/(Mbw_1)+g(w_1-\zeta)$. Integrating over the zone gives $G(w_1)=A+\tfrac12Mbgw_1^2$, and setting this equal to $\lambda(w_1)$ yields

$$\tfrac12Mbg\,w_1^2=\lambda(w_1)-A .$$

Dividing by $\lambda_0=\tfrac12Mbgw^2$ and writing $x=w_1/w$,

$$x^2=1+\frac{A}{\lambda_0}(\ln x-1).$$

The thickness is still absent, provided the film has room for both line-free layers. When lines first appear, the base layer has the thickness $A/(Mbgw_1)$, so the condition is $h>w_1+A/(Mbgw_1)$, about 269 nm for the numbers below. A thinner film holds no lines, and $w_1$ is no longer the critical thickness. For $\lambda_0=4.0$ eV/Å and $A=0.60$ eV/Å the root near one is $x=0.915$, so $w_1=247$ nm, 9% below the constant-energy value. The density at the edge is also 9% below $g/b$, and by (8) this deficit falls as $1/\zeta^2$.

The inequality $G\le\lambda$ must hold in the free zone too. The difference $D=\lambda-G$ has $D''=Mbg-A/\zeta^2$ and vanishes with zero slope at $w_1$. It is convex, hence positive, from $w_1$ up to the depth $\sqrt{A/(Mbg)}=0.27w$. Nearer the surface it is concave, so it stays positive if it is positive at the shallowest depth allowed. At $\zeta=w/60$, $\lambda=0.39\lambda_0$ while $G$ is below $0.04\lambda_0$. The logarithmic law is not used for shallower lines. A numerical minimisation as in (e), for a 1500 nm film with 5 nm cells, puts the uppermost lines at a depth of 245 nm, within one cell of $w_1$.

The surface strain $gw_1+A/(Mbw_1)$ is $1.34\times10^{-3}$, almost unchanged. To first order in $A/\lambda_0$, $x=1-A/(2\lambda_0)$, and the loss in $gw_1$ is cancelled by the added term, which is $gw\,A/(2\lambda_0)$.

## (g) How continuous is the density?

**Compare $w$ with the mean spacing of lines. Then let the lines lie on planes a distance $s$ apart and find the possible depths $\zeta_1$ of the uppermost occupied plane, for constant $\lambda$.**

The mean spacing in one array is $n^{-1/2}=\sqrt{b/g}=200$ nm. From (6),

$$n w^2=\frac gb\,\frac{2\lambda}{Mbg}=\frac{2\lambda}{Mb^2},$$

which does not contain $g$. Here $w$ is 1.35 spacings, and slower grading at fixed $\lambda$, $M$ and $b$ stretches both lengths alike. It does not make the continuum description better.

Take a film thick enough for several planes to be occupied. Between two neighbouring occupied planes $G$ has the value $\lambda$ at both ends and the second derivative $-Mbg<0$, so it exceeds $\lambda$ in between. An empty plane there would violate (5), so neighbouring occupied planes are exactly $s$ apart. Because $G$ is equal at both ends, the strain between them averages to zero. It has slope $g$ and runs from $-gs/2$ up to $+gs/2$. Let $e$ be the strain just above the uppermost occupied plane. Then $G(\zeta_1)=\lambda$ reads

$$e\,\zeta_1+\tfrac12g\zeta_1^2=\tfrac12gw^2 .$$

The plane holds lines, which lower the strain, so $e<gs/2$. Inserting this gives $\zeta_1^2+s\zeta_1-w^2>0$. The next plane above is empty, so $G\le\lambda$ there, and the integral of the strain between the two planes, $es+\tfrac12gs^2$, is not negative. Thus $e\ge-gs/2$, which gives $\zeta_1^2-s\zeta_1-w^2\le0$. If $\zeta_1<s$ the film has no plane above, but this inequality then holds anyway, because $\zeta_1^2<s\zeta_1$. Together,

$$\sqrt{w^2+\tfrac14s^2}-\tfrac12s<\zeta_1\le\sqrt{w^2+\tfrac14s^2}+\tfrac12s .$$

For $s\to0$ both limits tend to $w$. For $s=200$ nm they are 188 and 388 nm. Minimising the energy numerically on the 10 nm cells, with the set of planes shifted through its 20 possible positions, gives depths from 190 to 380 nm. The value 270 nm is therefore a mean-field width, and with planes this far apart the uppermost occupied one may lie some 100 nm from it. This estimate keeps the lines smeared out within each plane; their sideways positions are not treated.

## (h) Comparison with real buffers

**Which assumptions matter most for a silicon-germanium buffer graded from pure silicon?**

The parameters of (e) are rough typical values for such buffers: a misfit of 0.010 at the top corresponds to roughly one quarter germanium. The assumption most at risk is equilibrium. Lines are laid down by threading segments that glide sideways. At growth rate $R$ the two arrays need new length $2nR$ per area and time, and $N$ mobile threads per area with speed $v$ supply $Nv$. For $R=1$ nm/s and a rough $N=10^6$ cm$^{-2}$, or $10^{-8}$ nm$^{-2}$, the speed must be $v=2nR/N=5000$ nm/s. Take a rough mobility law $v=v_0\tau e^{-Q/k_BT}$ with $v_0=10^{13}$ nm/s per MPa, $Q=2.2$ eV and resolved stress $\tau=0.41M\varepsilon$. At the equilibrium strain the net force on a thread vanishes, so the strain that drives the threads must come on top of it. This excess is $8\times10^{-5}$ at 1100 K, 6% of the surface strain. It is a lower estimate, since the law describes free glide. With the elastic constants of silicon, a line at the mean spacing of 200 nm exerts a stress equivalent to a strain of roughly $4\times10^{-4}$, so threads can be held up where they cross or pass other lines, and a real buffer may keep more strain than (6) gives even at this temperature. At 800 K the formula asks for 0.5, far outside linear elasticity. The barrier used is that of pure silicon; with one 0.2 eV lower, as a rough allowance for the alloy, the formula still asks for 0.03, some 20 times $\varepsilon_s$. At that temperature, with the same growth rate and thread density, the film cannot follow the equilibrium distribution, and (6) does not predict its free zone.

Cooling matters as well. With a rough expansion difference of $10^{-6}$ per K between the alloy at the top and silicon, going from 1100 K to 300 K with immobile lines changes the surface strain by $8\times10^{-4}$, about 60% of $\varepsilon_s$. The expansion difference is uncertain and may be as low as $0.6\times10^{-6}$ per K, so the change lies between about 35% and 60%. Deeper down the change is smaller, since the alloy there is closer to silicon. The alloy contracts more than silicon, so this reduces the compression at the surface and puts the relaxed alloy below in tension. Equation (6) describes the film at growth temperature.

Two other effects are small. A modulus 5% lower, all else fixed, widens the zone to 277 nm, since $w\propto M^{-1/2}$. In a softer alloy the line energy, which is mostly elastic, falls as well, and the actual change is smaller. For bending, the force $S=\lambda/b$ on the face of a wafer of thickness $H$ and the same modulus causes a uniform strain $S/(MH)$. Its moment $SH/2$ adds $6(SH/2)/(MH^2)=3S/(MH)$ at that face. For $H=0.70$ mm the sum $4S/(MH)$ is $1.0\times10^{-6}$, less than a thousandth of $\varepsilon_s$.

Slower grading thus lowers the surface strain at growth temperature as $\sqrt g$ under stated conditions: growth hot enough for the threads to keep up, threads not blocked by other lines, a film thicker than $w$, and unchanged $\lambda$, $M$ and $b$.

Numbers in the example were calculated in double precision.
